# Erosion speed of a sputtered film from ion current and yield, part 2

A beam of Cs⁺ ions erodes a HfO₂ film, and the erosion speed is needed to turn sputtering time into depth. The current density \(J\) counts primary-ion charge per area of surface and time, \(e\) is the elementary charge, and the flux of singly charged ions is \(\Phi=J/e\). The yield \(Y\) is the average number of target atoms (Hf and O together) removed per ion; primary ions that come out again are excluded. The undisturbed solid has \(N\) target atoms per volume. The surface lies at depth \(s(t)\), with depth \(z\) positive into the solid.

For a sharp surface above undisturbed solid,

\[
v=\frac{ds}{dt}=\frac{J Y}{e N}.
\]

The beam also creates an altered layer, in which the density of target atoms is \(n(z,t)\). Counting target atoms between the surface and a fixed plane \(z=L\), too deep to be disturbed, gives

\[
N\frac{ds}{dt}=\frac{Y J}{e}+\frac{d\Delta}{dt},\qquad
\Delta(t)=\int_{s(t)}^{L}\big[n(z,t)-N\big]dz .
\]

Here \(\Delta\) is the layer's surplus of target atoms per area. In the steady state the layer travels with the surface unchanged, so \(d\Delta/dt=0\) and the law for \(v\) holds again, with the density \(N\) of the undisturbed solid.

In the example, 80 nA is swept evenly over a square of side 300 µm, so \(J=88.89\ \mu\text{A/cm}^2\) and \(\Phi=5.548\) ions/(nm² s). A film density of 9.5 g/cm³ gives \(N=81.54\) nm⁻³, three times the density of formula units. With \(Y=2\), \(v=0.1361\) nm/s.

The computed results at the end also list two earlier checks. In a simulation of random ion impacts, a number fraction \(p\) of doubly charged ions with the same yield lowers the speed to \(v/(1+p)\). For a beam at angle \(\theta\) to the surface normal, \(J=J_{\rm beam}\cos\theta\), where \(J_{\rm beam}\) is measured on a plane across the beam.

### The balance for each element

The same argument applies to each element \(i\) separately, with bulk density \(N_i\) and partial yield \(Y_i\). It requires that no atoms of that element are supplied from outside, for instance by an oxygen gas jet or an oxygen ion beam. In the steady state

\[
N_i v=\frac{J Y_i}{e}.
\]

Dividing this by the sum over all elements, \(Nv=JY/e\), leaves

\[
\frac{Y_i}{Y}=\frac{N_i}{N}.
\]

The sputtered flux has the composition of the bulk. For HfO₂ with \(Y=2\) this means \(Y_{\rm Hf}=2/3\) and \(Y_{\rm O}=4/3\). The surface itself need not have that composition. An element that is removed easily becomes scarce at the surface until its loss matches its supply from below.

### A mixed-layer model

A small model allows these statements to be tested with a speed that is not taken from the erosion law. The top 3 nm are treated as a well-mixed layer containing Hf, O and retained Cs. Let \(n_i\) be the number of atoms of species \(i\) per area of the layer, and \(x_i\) its atomic fraction there. Species \(i\) leaves at the rate

\[
R_i=\Phi\,y_i x_i ,
\]

where \(y_i\) is a constant called the component yield. Every arriving ion is implanted, so the supply from the beam is \(G_{\rm Cs}=\Phi\) and \(G_{\rm Hf}=G_{\rm O}=0\). If the bottom of the layer advances at speed \(u\), fresh solid enters at the rate \(N_i u\), and

\[
\frac{dn_i}{dt}=N_i u+G_i-R_i .
\]

The speed follows from volumes. Let an atom of species \(i\) occupy the volume \(\Omega_i\). The layer thickness \(\sum_i\Omega_i n_i\) is held fixed, so its time derivative is zero:

\[
0=u\sum_i\Omega_iN_i+\sum_i\Omega_i(G_i-R_i).
\]

The atoms of the undisturbed solid fill its volume, which means \(\sum_i\Omega_iN_i=1\). Hence

\[
u=\sum_i\Omega_i(R_i-G_i).
\]

Because the thickness is fixed, the surface moves at the same speed as the bottom.

The volumes used are 0.00736 nm³ for Hf, 0.01472 nm³ for O and 0.020 nm³ for Cs. Oxygen has 1.5 times the component yield of hafnium. The component yields are set so that the steady layer contains 10% Cs and the steady total yield is 2. These are illustrative choices. The final yield is thus put in. The surface speed is computed from volumes at every moment, but its steady value holds no surprise: setting \(dn_i/dt=0\) for Hf and O and adding the two equations gives \(Nu=\Phi Y\). What the model adds is that a steady state is in fact reached, what the layer then contains, and how the transient runs.

For this test the HfO₂ is taken as unlimited in depth, so that the steady state can be followed for longer than a 20 nm film would last. Averaged from 700 s to 800 s, the model surface moves at 0.136081 nm/s. Counting the Hf and O atoms ejected in the same interval gives a yield of 2.000000, and with it \(JY/(eN)\) is 0.136081 nm/s. The agreement tests the balance inside the model; a real film is not known to so many digits.

The ejected atoms have an O/Hf ratio of 2.00000, that of the bulk. In the layer the ratio is 1.3333. The steady balance explains the difference. From \(\Phi y_i x_i=N_i v\) one finds

\[
\frac{x_{\rm O}}{x_{\rm Hf}}
=\frac{N_{\rm O}}{N_{\rm Hf}}\,\frac{y_{\rm Hf}}{y_{\rm O}}
=\frac{2}{1.5}=1.333 .
\]

With equal component yields the layer would keep the ratio 2.

The layer holds 72.54 target atoms per cubic nanometre. Putting this density into the law would give

\[
\frac{5.548\times2}{72.54}=0.1530\ \text{nm/s},
\]

which is 12% above the speed at which the model surface moves. The bulk density is the correct one.

### The start of the profile

At the first moment the surface is fresh HfO₂ without caesium. The model's yield is then 2.3045, higher than its final value, and yet the surface moves at only 0.0537 nm/s. The volume formula shows why. Implanted caesium adds volume at the rate

\[
\Phi\,\Omega_{\rm Cs}=5.548\times0.020=0.1110\ \text{nm/s},
\]

and this is subtracted from the speed due to the removal of Hf and O. The result depends on the assumed caesium volume: above about 0.030 nm³ per atom, the added volume would exceed the removed volume and the model surface would at first rise. No caesium leaves yet. As caesium accumulates, its loss rises until it balances the supply.

The effect on the depth scale follows from the balance that includes \(\Delta\). Since \(\Delta(0)=0\), integration from the start gives

\[
s(t)=\frac{J}{eN}\int_0^tY(t')\,dt'+\frac{\Delta(t)}{N}.
\]

Let \(Y_\infty\) be the final yield and \(v\) the final speed, \(v=JY_\infty/(eN)\). The simple scale \(vt\) differs from the true depth by

\[
vt-s(t)=-\frac{\Delta(t)}{N}
-\frac{J}{eN}\int_0^t\big[Y(t')-Y_\infty\big]dt' .
\]

Once the steady state is reached, both terms are constant. The depth scale has an offset, but its slope is correct.

In the model, the final surplus is

\[
\Delta=(72.54-81.54)\times3=-27.0\ \text{atoms/nm}^2 ,
\]

so the first term is \(27.0/81.54=0.331\) nm. The total final offset is 0.156 nm. By difference, the second term contributes \(-0.175\) nm: the yield in excess of \(Y_\infty\) removes additional material and cancels about half of the first term.

At the time for which the simple scale gives 15 nm, the model depth is 14.842 nm. The offset of 0.158 nm is 1.1% of the nominal depth. It exceeds the final value by 0.002 nm, so the mean speed after that time is slightly above \(v\). For a film only 1 nm thick an offset of this size would be a serious error, and the steady state would not yet have been reached.

### Time, depth and layers

At constant speed the time for a crater of 15 nm is

\[
t=\frac{z}{v}=\frac{15}{0.1361}=110.2\ \text{s}.
\]

The film is 20 nm thick. With the surface near 15 nm the altered layer reaches down to about 18 nm, still inside the film. When its bottom meets the material below, the bulk no longer supplies a constant \(N\), and the steady argument ends. In the model this happens when the surface is still 3 nm above the interface, a distance that takes \(3/0.1361=22\) s at the steady speed. Atoms from below the interface therefore appear in the signal before the surface arrives there.

If the altered layer is thin compared with every layer of a stack, the law can be used layer by layer. From \(ds/dt=v(s)\) follows \(dt=ds/v(s)\), and

\[
t(z)=\int_0^z\frac{eN(z')}{J\,Y(z')}\,dz' .
\]

For two layers of thickness \(h_1\) and \(h_2\) this becomes \(t=h_1/v_1+h_2/v_2\). A single speed for the whole stack is justified if \(Y/N\) is the same in both materials.

### Is the current density uniform?

The value of \(J\) was found as the current \(I\) divided by the swept area. A real beam spot has a width, and some of its current lands outside the nominal square. Let the spot be a Gaussian and let the sweep dwell equally long everywhere on a square of side \(a\). The time-averaged density at a point \((x,y)\) is

\[
J(x,y)=\frac{I}{a^2}\,g(x)\,g(y),\qquad
g(x)=\int_{-a/2}^{a/2}\frac{e^{-(x-x')^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}\,dx' .
\]

In this formula the \(e\) under the integral is the base of natural logarithms. Far inside the square, many spot widths from every edge, the integral covers practically the whole Gaussian. Then \(g=1\) and \(J=I/a^2\). In the middle of an edge, one of the two integrals covers half a Gaussian, and \(J\) is half as large.

A sum over 128 × 128 beam positions, with a spot of 40 µm full width at half maximum, confirms this. The ratio \(J/(I/a^2)\) is 1.00000 at the centre and also at a point displaced by 50 µm in both directions. It is 0.5000 in the middle of an edge. At constant \(Y\), the edge is then 7.5 nm deep when the centre is 15 nm deep. Atoms from the crater edge would mix signals from different depths, and so the analysis should accept signals from the flat central region alone.

### Is the measured current the ion current?

When a positive ion lands, electrons may leave the surface. A departing electron changes the sample's charge in the same sense as an arriving positive ion. If \(\gamma\) electrons escape per ion, a meter connected to the sample reads

\[
I_{\rm read}=I(1+\gamma).
\]

For an assumed \(\gamma=0.1\), using this reading as the ion current gives 0.1497 nm/s instead of 0.1361 nm/s, 10% too much. A Faraday cup, which recaptures the electrons, avoids the error. On an insulating film a flood of slow electrons is often used to prevent charging, and it too falsifies the sample current. Fast neutral atoms in the beam act in another way: they erode the film without appearing in \(J\), and the law then understates the speed.

### Which input limits the result

Taking the logarithm of the law and differentiating gives, for small changes,

\[
\frac{\delta v}{v}=\frac{\delta J}{J}+\frac{\delta Y}{Y}-\frac{\delta N}{N}.
\]

Relative errors in current and yield pass to the speed in full, and those in density do so with the opposite sign. With the other inputs held fixed:

- \(Y=1.5\) gives 0.1021 nm/s, and \(Y=2.5\) gives 0.1701 nm/s.
- A film density of 9.0 g/cm³ in place of 9.5 g/cm³ gives 0.1436 nm/s.

The example is modelled on secondary-ion mass spectrometry of a thin gate or capacitor oxide with Cs⁺ ions of about 1 keV. The current, raster size and film density are assumed round values, and the resulting speed is 0.1361 nm/s or 8.165 nm/min. The yield of 2 is the least certain input, since it depends on ion energy, angle and the state of the surface. In this example the most exposed assumption is therefore that \(Y\) is known: an error of 25% moves the speed by 25%, far more than the 1.1% depth offset of the layer model. The caesium content, the layer thickness and the volume per caesium atom in that model are illustrative, and the offset depends strongly on them. With 5% caesium instead of 10% it becomes −0.05 nm; with 0.043 nm³ per caesium atom instead of 0.020 nm³ it becomes 0.60 nm. Neither its size nor its sign should be carried over to a real film.

The remedy is to measure the depth \(z_{\rm c}\) of a finished crater and the sputtering time \(t_{\rm c}\). If the crater lies in one homogeneous film and is much deeper than the transient offset, \(v\approx z_{\rm c}/t_{\rm c}\). The law can then be solved for the yield,

\[
Y=\frac{eN}{J}\,\frac{z_{\rm c}}{t_{\rm c}} .
\]

This yield can be used for other currents on the same material, provided that ion species, energy, angle and surface conditions are unchanged.

### Where the law stops

The count assumed that atoms leave through sputtering alone. If evaporation or chemical etching removes a further \(\Gamma\) target atoms per area and time, the steady balance becomes

\[
Nv=\frac{J Y}{e}+\Gamma ,
\]

and if \(\Gamma\) persists without the beam, the speed no longer vanishes with the current. Material that falls back from the crater walls enters with a negative \(\Gamma\), unless it has already been deducted from \(Y\). For \(\Gamma=0\), a steady altered layer and a homogeneous film, the balance returns to \(v=JY/(eN)\). The main computed values are collected in the numerical output below.

## Computed results

```
INPUTS AND MAIN RESULT
Beam current: 80.0 nA
Raster side: 300 um
Sputter yield: 2.00 atoms/ion
Film density: 9.50 g/cm3
Molar mass of HfO2: 210.488 g/mol
Elementary charge: 1.602177e-19 C
Current density J: 88.89 uA/cm2
Ion flux J/e: 5.5480 ions/(nm2 s)
HfO2 formula-unit density: 27.180 1/nm3
Atomic density N: 81.540 atoms/nm3
Volume removed per ion Y/N: 0.02453 nm3
Erosion speed v: 0.1361 nm/s = 8.165 nm/min
Film thickness: 20.0 nm
Time for 15.0 nm crater: 110.23 s
MIXED-LAYER MODEL
Layer thickness: 3.0 nm
Steady Cs atomic fraction: 0.1000
O/Hf component-yield ratio: 1.50
Volumes Hf, O, Cs: [0.00736 0.01472 0.02   ] nm3
Initial yield: 2.3045 atoms/ion
Initial surface speed: 0.0537 nm/s
Late counted yield: 2.000000 atoms/ion
Late surface speed: 0.136081 nm/s
Speed from J*Y/(e*N): 0.136081 nm/s
Sputtered O/Hf ratio: 2.00000
Surface-layer O/Hf ratio: 1.3333
Target-atom density in layer: 72.540 atoms/nm3
Wrong speed from layer density: 0.1530 nm/s
Model depth at crater time: 14.842 nm
Depth offset v*t - model: 0.158 nm
Final constant offset: 0.156 nm
RANDOM IONS: speed / [J*Y/(e*N)]
All singly charged: 0.9992
10% of ions doubly charged: 0.9093
All doubly charged: 0.4998
OTHER EFFECTS
J/J_beam at 45 deg tilt: 0.7071
Beam spot FWHM: 40 um
Local J / (I/A), crater centre: 1.00000
Local J / (I/A), 50 um off in x and y: 1.00000
Local J / (I/A), middle of raster edge: 0.5000
Assumed electrons per ion: 0.10
False speed from raw current: 0.1497 nm/s
Speed if Y = 1.5 atoms/ion: 0.1021 nm/s
Speed if Y = 2.5 atoms/ion: 0.1701 nm/s
Speed if film density = 9.0 g/cm3: 0.1436 nm/s
```
